Wagner's Integrated Diffusion Coefficient for a Single Growing Line Compound

**1. A diffusivity that the profile cannot give**

Suppose that a compound layer grows between two elements and that its diffusion coefficient is wanted. Fick's law suggests dividing the flux by the composition gradient. In a line compound this fails: the composition is practically the same at both faces of the layer, so a finite flux is divided by a gradient too small to measure. The quotient reports the uncertainty of the gradient, not the speed of transport. What the thickness and the time do determine is the diffusion coefficient integrated over the compound's narrow composition range.

**2. Flux through the layer**

Pure A lies on the left and pure B on the right. They do not dissolve in each other and form one compound with mole fraction N of B. The layer is planar, has thickness X at time t, and starts from zero thickness. For now, all phases have the same volume Vm per mole of atoms. The interfaces are in local equilibrium, so diffusion through the layer controls growth. Temperature and microstructure are steady.

Let n(x,t) be the local mole fraction of B, with x pointing right. At constant Vm no net flow of atoms is needed, and the flux of B is J = −(D̃/Vm) ∂n/∂x, where D̃ is the interdiffusion coefficient. Since n rises to the right, B flows left and J is negative. It is convenient to use the positive quantity

j = −Vm J = D̃ ∂n/∂x,  (1)

which has the unit of a velocity. Conservation of B, ∂(n/Vm)/∂t = −∂J/∂x, becomes

∂n/∂t = ∂j/∂x.  (2)

Let the compound exist from n = N_a to n = N_b, a range of width ΔN around N. The integrated diffusion coefficient is defined as

D_int = ∫ D̃ dn, from N_a to N_b.  (3)

Integrating (1) across the layer at fixed time changes the variable from x to n:

∫ j dx = ∫ D̃ (∂n/∂x) dx = D_int.  (4)

This holds for any width of the range. For a line compound j is also uniform. The couple has no initial length scale and D̃ depends on n alone, so n depends on x and t through x/√t, with x = 0 at the original contact plane. Hence

∂n/∂t = −(x/2t) ∂n/∂x.  (5)

By (2) and (5), two values of j inside the layer differ by at most X ΔN/(2t), because |x| does not exceed X there and n changes by no more than ΔN. The flux itself will turn out to be N(1−N)X/(2t). The relative variation is therefore at most about ΔN/[N(1−N)], which vanishes with ΔN. Equation (4) then reduces to

j X = D_int.  (6)

Equation (6) does not require D̃ to diverge as ΔN goes to zero. But if the layer is to keep growing at a finite, nonzero rate in that limit, D_int must stay finite and nonzero, so D̃ must diverge. Section 5 shows why it does.

**3. Interface balances and the growth law**

Enclose an interface moving with velocity v in a thin fixed box. In time dt a slab of thickness v dt changes from the composition on the right, n_R, to that on the left, n_L. The gain of B per area, (n_L − n_R) v dt/Vm, equals the net inflow (J_L − J_R) dt. With J = −j/Vm,

(n_R − n_L) v = j_L − j_R.  (7)

There is no flux in the pure elements. At the A side, n_L = 0, j_L = 0, n_R = N and j_R = j. At the B side, n_L = N, j_L = j, n_R = 1 and j_R = 0. Thus

N v_a = −j,  (8)

(1−N) v_b = j.  (9)

The layer eats into A to the left and into B to the right. Its thickness grows at the rate

dX/dt = v_b − v_a = j/(1−N) + j/N = j [N + (1−N)]/[N(1−N)] = j/[N(1−N)].  (10)

Inserting j = D_int/X from (6) and multiplying by 2X gives

d(X²)/dt = 2 D_int/[N(1−N)].  (11)

Since X = 0 at t = 0, integration gives X² = 2 D_int t/[N(1−N)], or

D_int = N(1−N) X²/(2t).  (12)

The ratio of v_a to dX/dt is −(1−N), and that of v_b is N. The interfaces therefore lie at

x_a = −(1−N)X,  x_b = NX.  (13)

This agrees with a direct count: the layer contains as much B as a slab of pure B of thickness NX.

The factor N(1−N) converts transported atoms into layer thickness. It is unchanged when A and B exchange roles. At fixed D_int and t, growth is slowest for N = 1/2 and faster for compounds rich in one element, because a small amount of the minority element then makes a thick layer. The limit N → 0 may be taken only while ΔN stays much smaller than N(1−N).

**4. The same result by inverting the profile**

The flux can also be read from the whole composition profile. Define the areas

L(x) = ∫ n dx′ from −∞ to x,  R(x) = ∫ (1−n) dx′ from x to ∞.  (14)

Integrate (2) from the far left, where j = 0, using (5) and then integration by parts:

j(x) = −(1/2t) ∫ x′ (∂n/∂x′) dx′ = [L(x) − x n(x)]/(2t).  (15)

Integrating instead from x to the far right, where j = 0 and 1 − n = 0, gives

j(x) = (1/2t) ∫ x′ (∂n/∂x′) dx′ = [R(x) + x(1−n(x))]/(2t).  (16)

Multiply (15) by 1−n and (16) by n, and add. The terms −x n(1−n) and +x n(1−n) cancel, leaving

j(x) = [(1−n)L(x) + n R(x)]/(2t).  (17)

The position of the contact plane has dropped out, so it need not be located. Jumps of n at interfaces are allowed, since they merely contribute steps to the integrals over dn.

For the line compound, take a point at distance ξ from the A-side interface. There n = N, L = Nξ and R = (1−N)(X−ξ), so

j = [N(1−N)ξ + N(1−N)(X−ξ)]/(2t) = N(1−N)X/(2t).  (18)

The flux is the same at every depth, as claimed in Section 2. Multiplying by X, as (4) requires, returns (12).

**A second compound.** Equation (17) also shows what happens if another line compound, with mole fraction N₂ > N and thickness Y, grows parabolically on the B side of the first. In the first layer R gains (1−N₂)Y, so j gains N(1−N₂)Y/(2t), and

D_int = [N(1−N)X² + N(1−N₂)XY]/(2t).  (19)

Using (12) for the first layer would then omit a term whose size, relative to the term kept, is (1−N₂)Y/[(1−N)X].

**A narrow but finite range.** Let D̃ be constant in the compound, and let N be the midpoint of the range. To leading order the profile is linear, n = N + ΔN(u − 1/2), with u = ξ/X. The areas are

L = X[Nu − ΔN(u−u²)/2],

R = X[(1−N)(1−u) − ΔN(u−u²)/2].  (20)

Substitute these into (17) and keep terms up to first order in ΔN. The two area corrections add to −ΔN(u−u²)/2. The variation of n in the prefactors contributes ΔN(u−1/2)[(1−N)(1−u) − Nu], whose bracket equals 1−N−u. Thus

2t j/X = N(1−N) − ΔN(u−u²)/2 + ΔN(u−1/2)(1−N−u).  (21)

Over u from 0 to 1, (u−u²)/2 integrates to 1/12. In the last term the constant 1−N multiplies the zero integral of u−1/2, and the remaining −u(u−1/2) integrates to −1/12. Equation (4) gives

D_int = [N(1−N) − ΔN/6] X²/(2t).  (22)

Formula (12) is therefore too high by the fraction ΔN/[6N(1−N)] of the true value, to first order. For N = 1/3 this is 0.75 ΔN. The coefficient relies on N being the midpoint. If the midpoint lies at N + δ, then N + δ replaces N in (22), and the bracket becomes N(1−N) + (1−2N)δ − ΔN/6 to first order. The added term is of the same order as ΔN/6 and can reverse the sign of the error. In the parabolic free-energy model of Section 5, δ = −(1−2N)ΔN/2; for N = 1/3 two thirds of the range then lies below N, and the excess is 1.0 ΔN. Solving the moving-boundary problem numerically for constant D̃ and a range centred on N = 1/3 gives an excess of 0.0751 % at ΔN = 0.001, against 0.0750 % from the first-order expression.

A further test evolved the composition on a fixed grid from conservation, the flux law and local equilibrium, without tracking interfaces or assuming a growth law. With a range of width ΔN = 0.02 centred on N = 1/3 and D̃ rising threefold from the A side to the B side, a layer grown to about 80 grid cells gave an estimate from (12) 1.2 % above the true D_int. The 1.5 % of (22) applies only to constant D̃; the first-order coefficient changes when D̃ varies across the range. Over the central part of the layer, the flux from (17) agreed with the simulated flux to within 0.9 %. The output of the program that made these tests is printed at the end of this text.

**5. Why the integral stays finite**

Diffusion is driven by a difference in chemical potential, and this need not vanish when the composition range does. Let μ = μ_B − μ_A per atom and write j = M ∂μ/∂x, with constant mobility M. Let G(n) be the compound's free energy per atom relative to the unmixed pure elements, with G(N) = −g and g > 0. Then μ = dG/dn, and the two chemical potentials are

μ_A = G − nμ,  μ_B = G + (1−n)μ.  (23)

At the A side, equilibrium with pure A requires μ_A = 0. At the B side, μ_B = 0. For a narrow range, n ≈ N and G ≈ −g at both faces, so μ = −g/N at the A side and μ = g/(1−N) at the B side. The difference is

Δμ = g/(1−N) + g/N = g/[N(1−N)].  (24)

Integrating j = M ∂μ/∂x over the layer and using (4) gives

D_int = M Δμ = M g/[N(1−N)].  (25)

To see the divergence of D̃, take G = −g + K(n−N)²/2. Then μ = K(n−N), and comparison of the two flux laws gives D̃ = MK. The width is ΔN = Δμ/K. As K grows, D̃ rises, ΔN falls, and their product remains MΔμ. With N = 1/3 and g = 0.2 eV, numerical common tangents give ΔN = 0.0091 and Δμ = 0.906 eV for K = 100 eV. For K = 10⁴ eV they give ΔN = 0.00009 and Δμ = 0.900 eV, the limit in (24).

Defining a kinetic diffusivity D_k = kT M/[N(1−N)] turns (25) into

D_int = D_k g/(kT).  (26)

D_int thus combines atomic mobility with the driving force of the reaction. A change in one alters it if the other stays the same.

Constant M is a simplification. In a real compound the defects that carry the atoms may vary strongly with μ, even over a negligible composition range. Equation (25) then holds with M replaced by its average over μ between the two faces, and D_k is the corresponding average. This average can itself depend on g, so mobility and driving force are then not independent factors in (26).

**6. Both elements mobile, and unequal molar volumes**

Now let the elements have their own molar volumes, and let Vm denote that of the compound. Relative to the compound's lattice, B moves left with flux j_B and A moves right with flux j_A, both multiplied by Vm. B arriving at the A side forms compound at the rate j_B/N. A arriving at the B side forms it at the rate j_A/(1−N). Therefore

dX/dt = j_B/N + j_A/(1−N) = [(1−N)j_B + N j_A]/[N(1−N)].  (27)

The numerator is the interdiffusion flux. Indeed, the net leftward flow of atoms is j_B − j_A, and subtracting the B carried by this flow gives

j = j_B − N(j_B − j_A) = (1−N)j_B + N j_A.  (28)

Equation (10) is recovered without using the elements' volumes. If D_int is defined through this flux, (12) holds with X the compound's thickness. Constant molar volume is sufficient but not necessary. Interface positions (13), however, do rely on it. The thickness also cannot reveal which element moves: different pairs j_A, j_B with the same j give the same X(t).

**7. A magnesium silicide layer**

Consider Mg₂Si growing between Mg (A) and Si (B). One atom in three is Si, so N = 1/3 and N(1−N) = 2/9. Take X = 200 nm after t = 1800 s at 523 K. These are round model inputs, not a measured growth result. Then

X²/(2t) = 1.111 × 10⁻¹³ cm²/s,

D_int = (2/9)(1.111 × 10⁻¹³ cm²/s) = 2.47 × 10⁻¹⁴ cm²/s = 2.47 × 10⁻¹⁸ m²/s.

From (18), j = (2/9)(200 nm)/(3600 s) = 0.0123 nm/s. Dividing by 2/9 gives a growth rate of 0.056 nm/s at that moment. In the constant-volume model the interfaces lie 133 nm to the Mg side and 67 nm to the Si side of the contact plane. At the same temperature and D_int, reaching 500 nm takes (500/200)² × 1800 s = 11 250 s.

With a rough g = 0.2 eV per atom and kT = 0.0451 eV, (26) gives D_k = 5.6 × 10⁻¹⁵ cm²/s. The integrated coefficient is larger than D_k by the factor g/(kT), about 4.4. This D_k is an average in the sense of Section 5, and the local value may differ greatly from it. Between the two faces μ_A changes by g/(1−N) = 0.3 eV, enough to change the equilibrium concentration of dilute, neutral Mg vacancies several hundredfold. Neither number supplies D̃; even its average over the composition range would require ΔN.

**8. How far real layers may depart**

Mg–Si suits the model because Mg₂Si is its one stable compound at ordinary pressure and the elements dissolve little in each other. Rough molar volumes of 14, 12 and 13 cm³ per mole of atoms for Mg, Si and Mg₂Si imply that about 144 nm of Mg and 62 nm of Si are consumed. The layer is thus thinner than their sum by a few per cent. Volumes rounded this coarsely do not fix the contraction more closely, but by Section 6 it does not change D_int.

Dissolved Si adds an area S = ∫ n dx in the Mg to L in (17). It raises D_int by (1−N)SX/(2t), or by the fraction S/(NX) of (12). For an assumed solubility of 10⁻⁴ and an assumed diffusivity of 10⁻¹³ cm²/s in Mg, the increase is about 0.02 %.

A slow interface reaction can matter more. If its resistance equals that of a constant extra compound thickness h, then j = D_int/(X+h). Equation (10) becomes (X+h) dX/dt = D_int/[N(1−N)], which integrates from zero thickness to

D_int = N(1−N)(X² + 2hX)/(2t).  (29)

The true value exceeds the estimate (12) by the factor 1 + 2h/X. For h = 10 nm, with the example's D_int and time held fixed, the layer reaches 190 nm and this factor is 1.11. In this model the estimate rises towards the true value as the layer thickens, so measurements at several times can reveal the error. The constancy of h is an assumption. The interface takes up part of the potential difference, so if M varies strongly with μ, a fixed interface resistance need not correspond to a fixed h, and (29) is then only a guide.

A layer of thickness X₀ already present at t = 0 changes the integral of (11) to X² − X₀². The true value is then 1 − (X₀/X)² times the estimate. For X₀ = 20 nm and the same D_int and time, the factor is 0.99.

An error in temperature also matters. With an assumed activation energy of 1.5 eV, a furnace 5 K hotter than 523 K raises D_int by a factor of 1.37.

Grain boundaries can change what the measured coefficient means. For square columnar grains of 50 nm with boundaries 0.5 nm wide, the boundary area fraction is 1 − (1 − 0.5/50)² = 0.0199. If boundary transport is assumed 10⁴ times faster than lattice transport and the paths act in parallel, the layer's D_int is about 200 times the lattice value. Equation (12) still gives the effective coefficient of that layer if the grain structure is steady and the same at every depth. If the grains coarsen during growth but stay uniform in depth, D_int changes with time. Integrating (11) then shows that (12) gives the time average of D_int, not its final value, and one thickness cannot separate the two.

Computed values

```
TESTS
simulation: range width (mole fraction) = 0.020
simulation: final thickness = 80.47 cells
simulation: Wagner estimate / true D_int = 1.0119
simulation: thickness ratio for 4x time = 2.0003
profile inversion: largest flux error = 0.87 %
similarity: excess at width 0.01 = 0.7572 %
similarity: excess at width 0.001 = 0.0751 %
first-order formula at width 0.001 = 0.0750 %
tangents, K = 100 eV: range = 0.009062
tangents, K = 100 eV: potential drop = 0.90618 eV
tangents, K = 10000 eV: range = 0.000090
tangents, K = 10000 eV: potential drop = 0.90006 eV
line-compound limit of the drop = 0.90000 eV
EXAMPLE Mg/Mg2Si/Si (round model inputs)
mole fraction of Si N = 0.3333; N(1-N) = 0.2222
thickness = 200 nm; time = 1800 s; T = 523 K
X^2/(2t) = 1.1111e-13 cm2/s
D_int = 2.4691e-14 cm2/s = 2.4691e-18 m2/s
flux times molar volume j = 0.01235 nm/s
interdiffusion flux = 5.719e+13 atoms/(cm2 s)
growth rate at that time = 0.05556 nm/s
Mg-side interface at -133.3 nm from contact plane
Si-side interface at 66.7 nm from contact plane
time to reach 500 nm = 11250 s
formation free energy released g (rough) = 0.2 eV/atom
kT = 0.04507 eV; D_k = 5.564e-15 cm2/s
NEGLECTED EFFECTS (rough or assumed inputs)
molar volumes Mg, Si, Mg2Si = 14, 12, 13 cm3/mol atoms
Mg consumed = 143.6 nm; Si consumed = 61.5 nm
volume change on reaction = -2.5 %
Si solubility in Mg = 1e-04; D in Mg = 1e-13 cm2/s
dissolved Si raises D_int by 0.0168 %
interface resistance length h = 10 nm
with h: thickness = 190.3 nm; true/apparent D_int = 1.1051
initial layer X0 = 20 nm
with X0: thickness = 201.0 nm; true/apparent D_int = 0.9901
activation energy = 1.5 eV; temperature error = 5 K
D_int factor for that temperature error = 1.371
boundary width = 0.5 nm; grain size = 50 nm
boundary/lattice diffusivity ratio = 1e+04
boundary area fraction = 0.0199
effective/lattice D_int = 200
```
